# Log-mean design thickness for a radially graded virtual anode

## Problem

A disc-shaped wafer of radius $R$ carries a thin metal film and is contacted along its whole edge. Metal is plated onto it through a virtual anode, an equipotential plane behind a resistive element whose local series resistance $\rho(r)$ can be graded along the radius.

- **(a)** Find the grading that gives a uniform plating current when the film thickness is $h^*$.
- **(b)** The grading stays fixed while the film grows. Find the current distribution at another thickness, to first order in the film's voltage drop.
- **(c)** Find the $h^*$ for which growth from $h_0$ to $h_f$ leaves no net thickness difference between edge and centre, to the same order.
- **(d)** Find the largest difference during growth, and compare with a design at the arithmetic mean thickness.
- **(e)** Evaluate the results for a wafer of diameter 300 mm and growth from 50 nm to 500 nm.

## Premises and conventions

1. Everything depends on the radius $r$ and on time alone. The plating current density $j(r)$ is counted positive when current passes from the electrolyte into the film.
2. The film has a uniform conductivity $\sigma$ that does not change with thickness. Its potential $\varphi(r)$ is constant through the thickness $h(r)$, and no charge accumulates in it.
3. The current between virtual anode and film runs normal to the wafer. With $V$ the potential of the virtual anode and $E$ a uniform voltage offset, $V-\varphi=E+\rho j$. The resistance $\rho$ refers to unit area (unit $\Omega\,\mathrm{m^2}$), is constant in time and contains all linear resistances in the path.
4. The thickness grows as $\partial h/\partial t=kj$ with a uniform factor $k>0$. The starting thickness $h_0$ is uniform, and $h_f>h_0$ is the final area-averaged thickness.
5. The edge contact is an equipotential at $r=R$, and the driving voltage there is positive.

Define the driving voltage $u=V-E-\varphi$ and the area coordinate $s=r^2/R^2$, which runs from 0 at the centre to 1 at the edge. Premise 3 becomes

$$u=\rho j. \qquad (1)$$

## (a) Grading for uniform current

**Current balance.** The current that enters the film inside a circle of radius $r$ leaves through that circle towards the edge. The outward current per unit length of the circle is $-\sigma h\,d\varphi/dr=\sigma h\,du/dr$. Hence

$$2\pi r\,\sigma h\,\frac{du}{dr}=\int_0^r 2\pi r'j(r')\,dr'.$$

From $s=r^2/R^2$ follow $r\,d/dr=2s\,d/ds$ and $r'dr'=(R^2/2)\,ds'$. Substitution gives

$$s\,h\,\frac{du}{ds}=\frac{R^2}{4\sigma}\int_0^s j(s')\,ds'. \qquad (2)$$

**Uniform current.** Set $h=h^*$ and let $j$ be independent of $s$. The integral is $js$, so $du/ds=R^2j/(4\sigma h^*)$ and

$$u(s)=u(0)+\frac{R^2 j}{4\sigma h^*}\,s.$$

Division by $j$ and use of (1) give the required grading:

$$\boxed{\rho(r)=\rho(0)+\frac{r^2}{4\sigma h^*}} \qquad (3)$$

The resistance rises towards the edge because the driving voltage is larger near the contact.

**The converse.** It remains to show that this grading forces a uniform current at $h=h^*$. Let $w$ be the difference of two solutions with the same edge value $u(1)$. Equations (1) and (2) are linear, so differentiation of (2) gives

$$\frac{d}{ds}\left(s h\frac{dw}{ds}\right)=\frac{R^2}{4\sigma}\frac{w}{\rho}.$$

Multiply by $w$ and integrate from 0 to 1 by parts. The boundary terms vanish, since $w(1)=0$ and no current crosses a circle of zero radius. This leaves

$$-\int_0^1 s h\left(\frac{dw}{ds}\right)^2ds=\frac{R^2}{4\sigma}\int_0^1\frac{w^2}{\rho}\,ds.$$

The left side cannot be positive and the right side cannot be negative. Both are zero, so $w=0$. The solution is unique, and it is the uniform current found above.

## (b) Current distribution at another thickness

**Expansion parameter.** Write $\rho_0=\rho(0)$ and define the length

$$\lambda=\frac{R^2}{4\sigma\rho_0}. \qquad (4)$$

The grading (3) becomes $\rho=\rho_0(1+\lambda s/h^*)$. Insert $j=u/\rho$ into (2):

$$s\,h\,\frac{du}{ds}=\lambda\int_0^s\frac{u(s')}{1+\lambda s'/h^*}\,ds'. \qquad (5)$$

"First order" means first order in $\lambda$ at fixed $h_0$, $h_f$ and $h^*$. The symbol $O(\lambda^n)$ is used in this sense.

**Bound on the voltage variation.** A solution of (5) that is regular at the centre is fixed by $u(0)$ and proportional to it. For $u(0)>0$ the integral is positive, so $u$ increases with $s$ and stays positive. The positive edge voltage selects this sign. Then $j>0$ everywhere, the film grows everywhere, and $h\ge h_0$.

The integrand in (5) is at most $u(s)$, because $u$ increases and the denominator is at least 1. Therefore

$$0\le\frac{1}{u}\frac{du}{ds}\le\frac{\lambda}{h}\le\frac{\lambda}{h_0}. \qquad (6)$$

Across the wafer $u$ varies by a relative amount $O(\lambda)$, and so does $\rho$. Let $\bar\jmath=\int_0^1 j\,ds$ be the area-averaged current density. It follows that $j/\bar\jmath=1+O(\lambda)$.

**Thickness in the voltage drop.** Let $H(t)=\int_0^1h\,ds$ be the area-averaged thickness. Averaging premise 4 gives $dH/dt=k\bar\jmath$. Division of the local growth law by this one gives

$$\frac{\partial h}{\partial H}=\frac{j}{\bar\jmath}. \qquad (7)$$

The right side is $1+O(\lambda)$ and the film starts uniform, so $h(s)=H+O(\lambda)$. The right side of (5) already carries a factor $\lambda$. To first order, $h$ may therefore be replaced by $H$, and the integrand by $u(0)$:

$$\frac{du}{ds}=\frac{\lambda u(0)}{H}+O(\lambda^2),\qquad u=u(0)\left[1+\frac{\lambda s}{H}\right]+O(\lambda^2).$$

**Current.** Divide by $\rho=\rho_0(1+\lambda s/h^*)$ and expand:

$$j(s)=\frac{u(0)}{\rho_0}\left[1+\lambda s\left(\frac1H-\frac1{h^*}\right)\right]+O(\lambda^2).$$

The mean of $s$ over the interval from 0 to 1 is $1/2$. Division by the average current gives

$$\boxed{\frac{j(s)}{\bar\jmath}=1+\lambda\left(\frac1H-\frac1{h^*}\right)\left(s-\frac12\right)+O(\lambda^2)} \qquad (8)$$

The prefactor $u(0)$ has dropped out. The ratio is the same whether the voltage or the total current is prescribed.

For $H<h^*$ the film's voltage drop exceeds the one built into the grading, and the edge receives more current than the centre. For $H>h^*$ the grading overcompensates, and the centre receives more.

**Check against a closed solution.** Take a film of uniform thickness $H=h^*/4$ and write $b=\lambda/h^*$. Equation (5) is then solved by

$$u=u(0)(1+bs)(1+3bs).$$

The left side of (5) is $\tfrac14h^*s\,u(0)(4b+6b^2s)=\lambda u(0)\left(s+\tfrac32bs^2\right)$. On the right side the factor $1+bs$ cancels, and the integral gives the same expression. The current is therefore $j=j(0)(1+3bs)$ for any $b>0$. The first-order formula for $j(s)$ has the slope $\lambda(4/h^*-1/h^*)=3b$, in agreement.

## (c) Design thickness

Insert (8) into (7) and integrate over the mean thickness from $h_0$ to $H$, at fixed $s$:

$$h(s)-H=\lambda\left(s-\frac12\right)\left[\ln\frac{H}{h_0}-\frac{H-h_0}{h^*}\right]+O(\lambda^2). \qquad (9)$$

The difference between edge ($s=1$) and centre ($s=0$) is

$$D(H)=h(1)-h(0)=\lambda\left[\ln\frac{H}{h_0}-\frac{H-h_0}{h^*}\right]+O(\lambda^2). \qquad (10)$$

The logarithm comes from the voltage drop in the film, and the linear term comes from the fixed grading. At the end of growth the first-order part must vanish:

$$\ln\frac{h_f}{h_0}-\frac{h_f-h_0}{h^*}=0.$$

This equation is linear in $1/h^*$ and has one solution:

$$\boxed{h^*=\frac{h_f-h_0}{\ln(h_f/h_0)}} \qquad (11)$$

**Consequences.**

- The bracket in (9) does not depend on $s$. The choice (11) therefore removes the first-order thickness deviation at every radius, not just the difference between edge and centre.
- Equation (11) can be written as
$$\frac1{h^*}=\frac1{h_f-h_0}\int_{h_0}^{h_f}\frac{dH}{H}.$$
The grading must match the average of the film's sheet resistance $1/(\sigma H)$, taken over the deposited thickness. At constant total current $H$ grows linearly in time, and this average is also the time average.
- The average of $1/H$ lies between $1/h_f$ and $1/h_0$, so $h_0<h^*<h_f$.
- To this order $h^*$ depends on neither $\sigma$, $R$ nor $\rho_0$. The grading (3) contains $\sigma$ and $\rho_0$, and all three quantities set the size of the differences during growth through $\lambda$.

## (d) Largest difference, and the arithmetic mean

**During growth.** Differentiation of the first-order part of (10) gives

$$\frac{dD}{dH}=\lambda\left(\frac1H-\frac1{h^*}\right).$$

The derivative is positive below $h^*$ and negative above it. With (11), $D$ starts at zero, rises until $H=h^*$ and returns to zero at $h_f$. The edge is thicker throughout the interval, and the largest difference is

$$D_{\max}=\lambda\left[\ln\frac{h^*}{h_0}-1+\frac{h_0}{h^*}\right]. \qquad (12)$$

**Design at the arithmetic mean.** Suppose the grading is made for $h_a=(h_0+h_f)/2$ instead. With $x=h_f/h_0$, equation (10) leaves the final difference

$$D_a=\lambda\left[\ln x-\frac{2(x-1)}{x+1}\right]. \qquad (13)$$

The bracket vanishes at $x=1$, and its derivative is

$$\frac1x-\frac4{(x+1)^2}=\frac{(x-1)^2}{x(x+1)^2},$$

which is positive for $x>1$. Hence $D_a>0$: this grading is too weak and leaves the edge thicker. Positivity of the bracket also means $\ln x>2(x-1)/(x+1)$, which with (11) gives $h^*<h_a$.

## (e) Numerical illustration

A model copper film on a wafer of diameter 300 mm grows from 50 nm to 500 nm. The contact lies at the wafer edge, so $R=$ 150 mm. The film conductivity is assumed to be 5 × 10⁷ S/m, and the central series resistance $\rho_0$ is assumed to be 200 Ω cm². Results that use these two parameters belong to the model.

**Design thickness.** Equation (11) gives

$$h^*=\frac{h_f-h_0}{\ln(h_f/h_0)},$$

that is, $h^*=$ 195 nm. The arithmetic mean is $h_a=$ 275 nm.

**Grading.** Equation (3) requires the resistance to rise from centre to edge by $R^2/(4\sigma h^*)=$ 5.76 Ω cm². The edge value is $\rho(R)=$ 206 Ω cm².

**Expansion parameter.** Equation (4) gives $\lambda=$ 5.62 nm. The bound in (6) is $\lambda/h_0=$ 0.113, and $\lambda/H$ decreases from this value as the film grows.

**Course of the growth.** Equations (8) and (10) give the following first-order values. The current difference is $[j(1)-j(0)]/\bar\jmath$, edge minus centre.

| Mean thickness $H$ (nm) | Current difference | Thickness difference $D$ (nm) |
|---|---|---|
| 50 | 0.0837 | 0 |
| 195 | 0 | 3.48 |
| 500 | −0.0175 | 0 |

**Balance at the end.** The film's voltage drop contributes $\lambda\ln(h_f/h_0)=$ 13.0 nm to the edge-centre difference. The grading subtracts $\lambda(h_f-h_0)/h^*=$ 13.0 nm, and the two cancel.

**Comparison.** A grading made for the arithmetic mean would leave the edge thicker by $D_a=$ 3.75 nm, by equation (13).

**Answer:** the virtual anode is graded for a film thickness of 195 nm. To first order in $\lambda$, the film then ends at 500 nm with no thickness difference between edge and centre.